## Field ionisation of a strongly relaxed vacancy in HfO₂

**Model.** A neutral vacancy releases an electron, $V^0\to V^++e^-$, in a uniform field $F$. I omit the Coulomb pull of $V^+$ and keep exponents only. With one mass-weighted mode $Q$, the bound and ionised curves (electron at the band edge) are

$$U_1=\tfrac12\omega^2Q^2,\qquad U_2=\varepsilon_T+\tfrac12\omega^2(Q-Q_0)^2 .$$

Let $\Delta=\tfrac12\omega^2Q_0^2$ and $r=\varepsilon_T/\Delta$. The curves cross at $Q_c=(1+r)Q_0/2$. Assumed parameters: $\varepsilon_T=0.8$ eV, $\Delta=1.2$ eV, $\hbar\omega=40$ meV, band mass $m=0.15\,m_e$. Here $r<1$, so $Q_c$ lies between the minima: strong coupling.

At total energy $E$, let $S_i=\int\sqrt{2(U_i-E)}\,dQ>0$ be the action between turning point and crossing, and $\tau_i=-\partial S_i/\partial E>0$ the tunnelling time.

**Field part.** If the electron leaves at depth $\varepsilon$ below the band edge, $U_2$ drops by $\varepsilon$. To first order the lattice exponent gains $2\tau_2\varepsilon/\hbar$, while the triangular barrier costs $4\sqrt{2m}\,\varepsilon^{3/2}/(3\hbar qF)$, with $q>0$ the elementary charge. The best depth is $\varepsilon_*=(qF\tau_2)^2/2m$, hence

$$e(F)=e(0)\,e^{F^2/F_c^2},\qquad F_c^2=\frac{3m\hbar}{q^2\tau_2^3}.$$

### Wrong attempt

**This is wrong.** I wrote the zero-field exponent as

$$-\frac{E}{kT}-\frac{2(S_2-S_1)}{\hbar}\quad\Rightarrow\quad \tau_2=\frac{\hbar}{2kT}+\tau_1 .$$

At $T=300$ K, with $\tau_1=1.91$ fs from the formula below, this gave $\tau_2=14.6$ fs and $F_c=0.0232$ V/nm.

### Symptom

For $\hbar\omega\ll kT$ the lattice exponent tends to $-U_c/kT$, with $U_c=(\varepsilon_T+\Delta)^2/4\Delta$. Lowering $U_2$ by a small $\delta$ lowers $U_c$ by $\tfrac{1+r}{2}\delta$, which is less than $\delta$. My $\tau_2$ demands $\tfrac{3-r}{2}\delta$, which is more than $\delta$.

### Faulty line

The difference $S_2-S_1$ belongs to weak coupling, $r>1$, where $Q_c$ lies beyond both minima. With $Q_c$ between them, the lattice crosses both barrier sections in the same direction and the actions add.

### Mended derivation

Making $-E/kT-2(S_1+S_2)/\hbar$ stationary in $E$ gives

$$\tau_2=\frac{\hbar}{2kT}-\tau_1 .$$

Under the parabolas, $Q_c=a\cosh\omega\tau_1$ and $Q_0-Q_c=b\cosh\omega\tau_2$, where $a$ and $b$ are the distances of the turning points from their minima. Equal speeds at the crossing require $a\sinh\omega\tau_1=b\sinh\omega\tau_2$, so

$$(1+r)\tanh\omega\tau_1=(1-r)\tanh\omega\tau_2 .$$

This is $\sinh\omega(\tau_2-\tau_1)=r\sinh\theta$ with $\theta=\hbar\omega/2kT$, and therefore

$$\tau_1=\frac{\theta-\operatorname{arsinh}(r\sinh\theta)}{2\omega},\qquad \tau_2=\frac{\theta+\operatorname{arsinh}(r\sinh\theta)}{2\omega}.$$

Now $\tau_2=10.8$ fs and $F_c=0.0364$ V/nm.

Beyond first order, $r$ becomes $(\varepsilon_T-\varepsilon)/\Delta$ in $\tau_2$, and the best depth obeys $\sqrt{2m\varepsilon}/(qF)=\tau_2(\varepsilon)$. As $F\to\infty$, $\tau_2\to0$, so $\varepsilon\to\varepsilon_T+\Delta$ and $Q_c\to0$: direct tunnelling from the unrelaxed lattice.

### Size of the error

At $F=0.04$ V/nm:

| | $F^2/F_c^2$ | $e(F)/e(0)$ |
|---|---|---|
| wrong sign | 2.98 | 19.7 |
| mended | 1.20 | 3.34 |

The slip inflates the model's field enhancement by a factor of 5.90. With the full $\tau_2(\varepsilon)$, the mended exponent is 1.12 instead of 1.20.